# Saturated precursor coverage when a by-product competes for the same sites

## Problem

In one half-cycle of atomic layer deposition, a precursor A reaches an initially empty surface together with a by-product B. Both adsorb irreversibly on the same identical sites, and each molecule occupies one site. Let $r$ be the adsorption rate of B on a free site divided by that of A on a free site. This ratio stays constant during the pulse.

(a) Find the precursor coverage after a saturating pulse for $r=0.10$ and for $r=0.20$. Coverage means the fraction of all sites.

(b) Can a longer pulse recover the lost coverage?

(c) Apply the result to TiO$_2$ grown from TiCl$_4$ and water at 473 K, with HCl as the by-product. The TiCl$_4$ pressure is 0.050 Torr and the pulse lasts 0.20 s. The sticking coefficients on a free site are 0.0050 for TiCl$_4$ and 0.0005 for HCl, and there are 1.30 sites per nm$^2$. Find the HCl pressures that give the two values of $r$, and the film thickness after 500 cycles. Without by-product, 500 cycles would give 22.68 nm. Assume that the water pulse restores every site.

## A tempting solution

The by-product adsorbs at 10 percent of the rate, so it takes 10 percent of the sites. The precursor keeps the rest:

$$
\theta_A = 1-r .
$$

This gives 0.90 for $r=0.10$ and 0.80 for $r=0.20$. Doubling the by-product's rate therefore costs 0.10 in coverage.

## Where it fails

Consider $r=1$. The two species then adsorb equally fast on every free site and must share the surface equally, yet the formula gives the precursor nothing. For $r>1$ it gives a negative coverage.

The fault is the reference quantity of the percentage. The ratio $r$ compares B with A, whereas a share of the sites compares B with A and B together. For every 100 precursor molecules that adsorb, $r=0.10$ means 10 by-product molecules in addition, so 110 sites are filled. The by-product's share is $10/110$, not $10/100$. The values 0.90 and 0.80 would be right if 10 and 20 percent were shares of the total adsorption rate.

## Solution of (a)

Let $\theta_A$ and $\theta_B$ be the two coverages, and let $k_A(t)$ be the adsorption rate of A per free site. It may vary in time, as when a valve opens gradually. The rate for B is $k_B(t)=r\,k_A(t)$. Adsorption needs a free site and nothing desorbs, so

$$
\frac{d\theta_A}{dt}=k_A(1-\theta_A-\theta_B),\qquad
\frac{d\theta_B}{dt}=r\,k_A(1-\theta_A-\theta_B).
$$

The second right-hand side is $r$ times the first. Since $r$ is constant and both coverages start at zero, integration gives

$$
\theta_B(t)=r\,\theta_A(t)
$$

at every instant. The free fraction $f=1-\theta_A-\theta_B$ obeys the negative sum of the two rate equations:

$$
\frac{df}{dt}=-(1+r)k_A f,\qquad f(0)=1 .
$$

With the accumulated dose $X(t)=\int_0^t k_A(t')\,dt'$, the solution is $f=e^{-(1+r)X}$. The filled fraction is $1-f=\theta_A+\theta_B=(1+r)\theta_A$, and therefore

$$
\theta_A(t)=\frac{1-e^{-(1+r)X(t)}}{1+r}.
$$

For a large dose the exponential vanishes, leaving

$$
\boxed{\theta_A^{\rm sat}=\frac{1}{1+r}}
$$

The two cases are

$$
\frac{1}{1.10}=0.909,\qquad \frac{1}{1.20}=0.833 .
$$

For constant rates, the same result is the probability that A reaches a given site first. The site is still free at time $t$ with probability $e^{-(k_A+k_B)t}$, and A arrives in the next interval $dt$ with probability $k_A\,dt$. Integration over all times gives $k_A/(k_A+k_B)=1/(1+r)$.

The loss between two ratios $r_1<r_2$ follows by bringing the fractions to a common denominator:

$$
\frac{1}{1+r_1}-\frac{1}{1+r_2}
=\frac{r_2-r_1}{(1+r_1)(1+r_2)}
=\frac{0.10}{1.10\times1.20}=0.0758 .
$$

Dividing by the first coverage, $1/(1+r_1)$, gives the relative loss:

$$
\frac{r_2-r_1}{1+r_2}=\frac{0.10}{1.20}=8.33\ \text{percent}.
$$

The tempting solution overstates the absolute loss by about a third. Using the slope at $r_1$, which is $-1/(1+r_1)^2$, gives a loss of 0.0826. This is also too large, because the curve flattens as $r$ grows.

## Solution of (b)

A longer pulse cannot recover the coverage in this model. Once $f$ has vanished, both rates are zero, and the sites held by B stay blocked until the next half-cycle.

The by-product does make the surface fill faster, since the exponent contains $1+r$. This does not help the precursor. Its coverage can be written as

$$
\theta_A=\int_0^X e^{-(1+r)x}\,dx ,
$$

and the integrand falls with increasing $r$ for every $x>0$. At the same precursor dose, more by-product therefore means less adsorbed precursor at every stage of the pulse.

For a small dose, expansion of the exponential to second order gives

$$
\theta_A\simeq X-\tfrac12(1+r)X^2 .
$$

The leading term does not contain $r$. A pulse far below saturation hardly reveals the competition, which appears fully in the plateau.

## Solution of (c)

**Rates.** A gas at pressure $p$ has number density $n=p/(k_{\rm B}T)$. The flux onto a wall is the density times the average of the velocity component $v$ towards it, taken over the Maxwell distribution:

$$
J=n\sqrt{\frac{m}{2\pi k_{\rm B}T}}\int_0^\infty v\,e^{-mv^2/(2k_{\rm B}T)}dv
=n\sqrt{\frac{k_{\rm B}T}{2\pi m}}
=\frac{p}{\sqrt{2\pi m k_{\rm B}T}} ,
$$

because the integral equals $k_{\rm B}T/m$. For TiCl$_4$ the flux is $5.864\times10^{18}$ cm$^{-2}$ s$^{-1}$. Multiplying by the sticking coefficient $s_A$ and dividing by the site density gives the rate per free site:

$$
k_A=\frac{0.0050\times5.864\times10^{18}}{1.30\times10^{14}}\ {\rm s^{-1}}
=225.5\ {\rm s^{-1}} .
$$

**HCl pressures.** In the ratio of the two rates, the site density and temperature cancel:

$$
r=\frac{s_B}{s_A}\,\frac{p_B}{p_A}\sqrt{\frac{m_A}{m_B}} .
$$

The lighter HCl strikes the surface more often at equal pressure, by the factor $\sqrt{189.67/36.46}=2.281$. Solving for $p_B$ at $r=0.10$ gives

$$
p_B=\frac{0.10\times0.050\times10}{2.281}\ {\rm Torr}=0.0219\ {\rm Torr}.
$$

For $r=0.20$ the pressure is 0.0438 Torr, with the TiCl$_4$ pressure, temperature and sticking coefficients held fixed.

**Saturation.** The filled fraction reaches 99 percent when $e^{-(1+r)k_At}=0.01$, that is, at $t=\ln 100/[(1+r)k_A]$. This is 18.6 ms for $r=0.10$ and 17.0 ms for $r=0.20$. The 200 ms pulse is more than ten times as long, so the plateau values apply. Direct numerical integration of the rate equations over the pulse gives 0.9091 and 0.8333.

**Thickness.** Each adsorbed precursor supplies one titanium atom, so at fixed film density the thickness is proportional to $\theta_A$:

$$
0.9091\times22.68\ {\rm nm}=20.62\ {\rm nm},\qquad
0.8333\times22.68\ {\rm nm}=18.90\ {\rm nm}.
$$

These correspond to 0.0412 and 0.0378 nm per cycle. Doubling the HCl pressure costs 1.72 nm over 500 cycles.

## When the assumptions change

**The ratio varies during the pulse.** Let $r$ depend on the filled fraction $\theta=\theta_A+\theta_B$. Dividing $d\theta_A=k_Af\,dt$ by $d\theta=(1+r)k_Af\,dt$ and integrating to saturation gives

$$
\theta_A^{\rm sat}=\int_0^1\frac{d\theta}{1+r(\theta)} .
$$

Suppose that the by-product comes from adsorption nearby and is swept away quickly. Its supply then fades with the free sites, which can be modelled as $r=r_0(1-\theta)$. This form requires removal much faster than $k_A$. The condition is demanding for the numbers of (c): $r_0$ equals $s_B$ times the number of HCl molecules released per adsorbed TiCl$_4$ times the mean number of surface collisions each makes before removal, so $r_0=0.10$ needs 100 to 200 such collisions for two or one HCl released. Substituting $u=1-\theta$,

$$
\theta_A^{\rm sat}=\int_0^1\frac{du}{1+r_0u}=\frac{\ln(1+r_0)}{r_0} .
$$

For initial ratios of 0.10 and 0.20 this gives 0.953 and 0.912. To first order the loss is $r_0/2$ instead of $r_0$, because the average ratio over the filling is half the initial one.

**The by-product desorbs.** Let B leave at rate $k_d$, while A remains bound. After the rapid filling, B holds a fraction $r/(1+r)$ of the sites. A vacated site goes to A with probability $1/(1+r)$. For $k_dt\ll1$, the precursor therefore gains

$$
\Delta\theta_A\simeq\frac{r\,k_d\,t}{(1+r)^2}.
$$

For $r=0.20$ and $t=0.20$ s, a gain of 0.001 requires $k_d=0.001\times1.44/0.040=0.036$ s$^{-1}$. With $k_d=\nu e^{-E/(k_{\rm B}T)}$ and an assumed prefactor $\nu=10^{13}$ s$^{-1}$, this corresponds to a barrier $E=1.36$ eV. Under these conditions, a higher barrier makes B effectively irreversible to within 0.001 in coverage.

A trial barrier of 1.2 eV gives $k_d=1.64$ s$^{-1}$ and raises the two coverages to 0.932 and 0.872. The answer to (b) then changes. The rate equations come to rest only when no site is free and no B remains, so a sufficiently long pulse lets the precursor take the whole surface.

**The precursor needs two sites.** Suppose that A needs two adjacent free sites on a square lattice, B needs one, and neither moves after adsorption. Here $r$ is the ratio of molecular arrival rates on the empty lattice. A random-adsorption simulation gives precursor uptakes of 0.897 and 0.818 relative to a by-product-free pulse. Changing the lattice from $200\times200$ to $400\times400$ sites shifts these values by at most 0.0007, which is within the random scatter of single runs. That scatter is about 0.001 on the larger lattice and 0.002 to 0.003 on the smaller one, and averages over repeated runs lie near 0.898 and 0.819. At these ratios the competition is somewhat more damaging than in the one-site model. This is not general: the two models give the same relative uptake near $r=1$, and for larger $r$ the two-site precursor loses slightly less (0.343 against 0.333 at $r=2$).

## The real process

Growth of roughly 0.05 nm per cycle is typical of this chemistry. The calculated values are of that size because the site density was chosen accordingly, so the agreement does not test the model. The sticking coefficients are likewise rough choices, and $r$ is proportional to their ratio. The HCl pressures are 44 and 88 percent of the TiCl$_4$ pressure; such high proportions require HCl to accumulate, for example downstream of a large reacting area or where slow diffusion holds it near the surface.

The constant ratio is also open to doubt, since HCl is produced by the deposition itself and its pressure varies with time and position. The fading-supply case shows the possible size of the effect in one direction: the coverage rises by 0.044 at $r_0=0.10$ and by 0.078 at $r_0=0.20$. The latter is slightly larger than the difference of 0.0758 between the two coverages in (a). If HCl accumulates instead, the shift has the opposite sign: a ratio that grows as $r_0(1+\theta)$ lowers the coverage by 0.039 and 0.063. The desorption barrier of HCl on the growing surface was not computed here, so irreversibility remains an assumption. The numerical output lists the values for each case.

## Numbers as computed

```
temperature 473 K; TiCl4 pressure 0.050 Torr
pulse 0.20 s; sticking TiCl4 0.0050, HCl 0.0005
site density 1.30 per nm^2
film density 3.80 g/cm^3
molecular masses TiCl4 189.67 u, HCl 36.46 u
sqrt(mass ratio TiCl4/HCl) 2.281
TiCl4 flux 5.864e+18 per cm^2 s
TiCl4 rate per free site 225.5 1/s
--- relative by-product rate r = 0.10
HCl pressure 0.0219 Torr; HCl rate 22.55 1/s
time to 99% of saturation 18.56 ms
unfilled fraction after pulse 2.8e-22
precursor coverage, integrated 0.9091, formula 0.9091
by-product coverage 0.0909
growth per cycle 0.0412 nm; 500 cycles 20.62 nm
coverage if by-product fades with free sites 0.9531
coverage with desorption barrier 1.5 eV 0.90911
coverage with desorption barrier 1.2 eV 0.93167
two-site precursor, uptake relative to r=0: 0.897
--- relative by-product rate r = 0.20
HCl pressure 0.0438 Torr; HCl rate 45.11 1/s
time to 99% of saturation 17.02 ms
unfilled fraction after pulse 3.1e-24
precursor coverage, integrated 0.8333, formula 0.8333
by-product coverage 0.1667
growth per cycle 0.0378 nm; 500 cycles 18.90 nm
coverage if by-product fades with free sites 0.9116
coverage with desorption barrier 1.5 eV 0.83336
coverage with desorption barrier 1.2 eV 0.87181
two-site precursor, uptake relative to r=0: 0.818
--- comparison
coverage drop 0.0758; relative loss 8.33 %
tangent estimate of drop 0.0826
coverages if 10, 20 % were shares of total: 0.90, 0.80
growth per cycle without by-product 0.0454 nm
thickness without by-product, 500 cycles 22.68 nm
thickness difference between the two cases 1.72 nm
desorption prefactor 1e+13 1/s
desorption rates at 1.5, 1.2 eV: 1.04e-03, 1.64e+00 1/s
barrier for coverage gain 0.001 at r=0.20: 1.36 eV
integrated gain at that barrier 0.00096
two-site coverage of sites at r=0 0.908
two-site lattice 200x200 to 400x400, largest shift 0.0007
```
